The activation mass of composite fermions in GaAs at 10 tesla

**Question.** In a GaAs electron layer at 10 T, the resistance at the fractional fillings 1/3, 2/5, 3/7 is thermally activated. If each gap is read as the cyclotron energy of composite fermions, how large is their mass, how does it scale with field, and how far can the estimate be trusted? Take the gap coefficient, defined below, to be 0.3.

**Answer.**

**What is being defined**

Let B be the field perpendicular to the layer, ρ the electron density per area, and e > 0 the elementary charge. The filling is ν = ρh/(eB). We consider ν = n/(2n+1) with n = 1, 2, 3, and assume that all electrons have the same spin and lie in the lowest Landau level.

A composite fermion is an electron bound to two vortices of the many-electron state. In mean field, the vortices cancel two flux quanta h/e per electron, so the remaining field is

B* = B − 2ρh/e.

Inserting ρ = νeB/h gives

B* = B(1 − 2ν) = B[1 − 2n/(2n+1)] = B/(2n+1).

The filling of the composite fermions is then

ρh/(eB*) = νB/B* = [n/(2n+1)](2n+1) = n.

They fill n levels completely, and the gap Δ is the energy needed to create one particle in the next level and one hole far away from it. The activation mass m* is defined by writing this gap as a cyclotron energy:

Δ = ħeB*/m*.

This is a definition through one measured quantity. It does not imply that another response, such as the specific heat, has the same mass.

**The energy scale**

With the electrons confined to the lowest Landau level of an ideally thin, clean layer, their kinetic energy is a constant. The interaction is then the sole source of the gap. Its scale is

E_C = e²/(4πε₀εl), with l = √(ħ/(eB)),

where l is the magnetic length and ε the relative permittivity. By dimensional analysis the gap at each filling is a pure number times E_C. The further assumption is that this number has the form

Δ = C E_C/(2n+1), with C = 0.3 for every n.

Equating the two expressions for Δ gives

ħeB/[(2n+1)m*] = C E_C/(2n+1).

The factor 2n+1 cancels, and

m* = ħeB/(C E_C).

So one mass serves the whole sequence, provided the fillings are compared at the same B. The band mass of GaAs has dropped out: m* is made of the field and the interaction alone.

**Scaling and the number**

Atomic units make the scaling plain. Let a₀ be the Bohr radius, E_h = ħ²/(m_e a₀²) the Hartree energy, m_e the free-electron mass, and b = B/B_au, with B_au = ħ/(e a₀²) = 2.3505 × 10⁵ T. Then

ħeB/m_e = [ħ²/(m_e a₀²)] b = E_h b,

l = a₀/√b,

E_C = E_h a₀/(εl) = E_h √b/ε.

Dividing the first energy by C times the last,

m*/m_e = E_h b/(C E_h √b/ε) = (ε/C)√b.

The mass grows as √B because the numerator of m* grows as B and the Coulomb energy as √B. It is proportional to ε, since weaker repulsion means smaller gaps and heavier particles, and inversely proportional to C.

For GaAs take the rough value ε = 12.9. At 10 T,

m*/m_e = (12.9/0.3)√(10/235052) = 43 × 0.00652 = 0.28.

The same result in laboratory units uses l = 8.11 nm and E_C = 13.76 meV. A free electron has ħeB/m_e = 1.158 meV, so

m*/m_e = 1.158/(0.3 × 13.76) = 1.158/4.128 = 0.28.

This is 2.6 × 10⁻³¹ kg, about 4.2 times the band mass of roughly 0.067 m_e. At 5 T the mass would be 0.20 m_e and at 20 T 0.40 m_e.

The ideal gaps at 10 T are 4.128 meV divided by 3, 5 and 7:

- ν = 1/3: 1.38 meV, or 16.0 K
- ν = 2/5: 0.83 meV, or 9.6 K
- ν = 3/7: 0.59 meV, or 6.8 K

**The factor of two in an activation measurement**

Place the highest filled level at energy 0 and the lowest empty one at Δ, with equal numbers of states. At low temperature T, with chemical potential μ, the excited particles number in proportion to exp[−(Δ−μ)/(k_B T)] and the holes to exp[−μ/(k_B T)]. Charge neutrality makes the two equal, so

Δ − μ = μ, hence μ = Δ/2,

and both numbers vary as exp[−Δ/(2k_B T)]. If the longitudinal resistance is proportional to the number of carriers, with a prefactor that varies slowly with T, the slope of its logarithm against 1/T is −Δ/(2k_B). For the ideal 1/3 state this is 8.0 K in magnitude, half of the gap. Taking the slope itself for the gap would double the mass. At 1 K the exponential is 3.4 × 10⁻⁴, so thermally excited carriers are few. In a real sample, hopping between localized states can then dominate the resistance, and a spread of level energies can change the slope. The gap should therefore be read only from a temperature range in which the logarithm is a straight line in 1/T.

**Is 0.3 a reasonable coefficient?**

It can be estimated by diagonalizing the Coulomb interaction of a few electrons on a sphere. Let N electrons move in the lowest Landau level of a sphere pierced by 2Q flux quanta, with radius R = √Q l. Each electron sees two quanta cancelled for each of the other N − 1, so the effective flux is

2Q* = 2Q − 2(N−1).

The composite-fermion levels have angular momenta Q*, Q*+1, and so on, with 2Q*+1, 2Q*+3, … states. The first n levels hold n(2Q*+n) particles. Setting this equal to N gives 2Q* = N/n − n, and therefore

2Q = N(2n+1)/n − (n+2).

The lowest excitations move one particle from angular momentum Q*+n−1 to Q*+n. Their largest total angular momentum, L = 2Q*+2n−1, puts the particle and the hole at opposite poles. Each has a charge of magnitude

e* = e(1 − 2ν) = e/(2n+1),

because each of the two bound vortices carries a deficit of ν electrons. Their attraction across the diameter 2R must be added back to obtain the gap for infinite separation. In units of E_C, the estimate is

Δ ≈ {E(L) − E(0) + 1/[(2n+1)² 2√Q]} √(2Qν/N).

The final root corrects the density. The sphere has area 4πR² = 2π(2Q)l², so its density is N/[2π(2Q)l²]. A bulk state of filling ν has this density if its magnetic length is l′ = l√(2Qν/N). Measuring the energy in units of e²/(4πε₀εl′) multiplies the number by l′/l.

At ν = 1/3, this gives C = 3Δ/E_C = 0.358, 0.341, 0.334 and 0.330 for N = 5, 6, 7 and 8. A least-squares straight line in 1/N, fitted to all four points, extrapolates to 0.281. The last two points alone give 8 × 0.330 − 7 × 0.334 = 0.30, while N = 8 and N = 9 (C = 0.328) give 0.31 and a quadratic fit to the four points gives 0.35, so the extrapolation itself is uncertain by ten per cent or more. At ν = 2/5, C = 5Δ/E_C is 0.358, 0.336 and 0.336 for N = 6, 8 and 10. These small systems are ambiguous. N = 8 at 2Q = 16 is the particle-hole image of the 3/7 system with N = 9 and has the same excitation energy, which read as 3/7 would give C = 0.44.

At 1/3 and 2/5 these small systems support a coefficient near 0.3, but not its second digit. The fraction 3/7 is not tested here, so its gap, and the use of one mass for all three fillings, rest on the assumed form. With C = 0.281 the mass is 0.30 m_e; with C = 0.330 it is 0.28 × 0.3/0.330 = 0.255 m_e. The "0.28" is therefore the consequence of the assumed 0.3, and the ideal mass is better remembered as roughly a quarter to a third of m_e.

**A second case: fixed density**

In an experiment that sweeps B through the fractions in one sample, ρ is fixed and B is not. Let B_h = 2ρh/e be the field at half filling and x = B*/B_h. Then B = B_h + B* = B_h(1+x), and the √B law gives

m* = m_h √(1+x),

where m_h is the value of the formula at B_h. The gap becomes

Δ = (ħeB_h/m_h) x/√(1+x).

This is a curve in B*, not a straight line. Its slope is

dΔ/dB* = (ħe/m_h)[1/√(1+x) − x/(2(1+x)^(3/2))]
= (ħe/m_h)(1+x/2)/(1+x)^(3/2).

A mass defined by the slope, ħe/(dΔ/dB*), exceeds the m* of the same field by the factor (1+x)/(1+x/2). At 1/3, B* = B/3 and B_h = 2B/3, so x = 1/2 and the factor is 1.5/1.25 = 1.2. This is the local slope of the continuous curve, but gaps exist only at x = 1/(2n), so a measured slope is a difference between fractions. The line through 1/3 and 2/5 gives a mass 11% above the single-gap mass at 1/3, and a straight-line fit to 1/3, 2/5 and 3/7 gives one 8% above it, even in an ideal sample. Near half filling x → 0 and the two agree within this model.

**What a real GaAs layer changes**

At 10 T the three fillings require densities of 0.81, 0.97 and 1.04 × 10¹¹ cm⁻². The ideal model omits several features of a real quantum well, and the first three below raise the apparent mass.

*Thickness.* In a well 30 nm wide, or 3.7 magnetic lengths, the charge of each electron is spread across the well. Two electrons at the same place in the plane are then usually at different heights, which softens their short-range repulsion. Take the density profile of the lowest state between hard walls, neglecting mixing with the next state, which lies about 19 meV higher and so is not far away on the scale of E_C. Then add the resulting changes of the pair energies to the sphere calculation with N = 7 at ν = 1/3. The gap falls to 0.85 of its ideal value, and the mass rises to 0.33 m_e. The ratio hardly changes from N = 5 to 8, but building the softened interaction directly on the sphere gives 0.83 to 0.85 at N = 7, or 0.33 to 0.34 m_e, so the second digit depends on the method.

*Landau-level mixing.* The band cyclotron energy is 17.3 meV, so E_C is 0.80 of it, and confinement to the lowest level is not a small-parameter approximation. Solving the relative motion of two electrons in 30 Landau levels, and using the resulting pair energies in the same sphere calculation, reduces the gap to 0.91 of its ideal value. This gives 0.31 m_e. Three-body terms are left out, so this is a measure of size and not a final correction.

*Disorder.* Suppose that disorder lowers every gap by the same energy Γ. A mass read from one gap is then

m_app = ħeB*/(Δ−Γ) = m*/(1 − Γ/Δ).

With a rough Γ of 2 K at fixed B = 10 T, it is 0.32, 0.35 and 0.40 m_e at 1/3, 2/5 and 3/7. The rise along the sequence comes from dividing the same Γ by smaller gaps. At fixed B, the difference of two gaps removes Γ and recovers m*.

If the first two reductions are simply multiplied, the 1/3 gap is 16.0 × 0.847 × 0.906 = 12.3 K. Subtracting 2 K leaves 10.3 K, and the mass becomes 0.28 × 16.0/10.3, or about 0.4 m_e. The effects are not independent, so this figure shows the likely scale of the shift and no more.

*Spin.* With a g-factor of magnitude 0.44, the Zeeman energy is 3.0 K, or 0.19 of the ideal 1/3 gap. An excitation that reverses a spin costs this energy plus an interaction energy. If that interaction energy is below 16.0 − 3.0 = 13.0 K, the spin-reversed excitation sets the gap, and the mass inferred from activation is larger than the polarized estimate. On the sphere at ν = 1/3, one reversed spin with L = N − 1 and the same two corrections costs 0.073 E_C, or 11.7 K, for N = 5 to 7. In the ideal layer at 10 T the condition is thus met: the lowest gap is about 14.6 K, which read as a cyclotron energy gives 0.31 m_e. Thickness and Landau-level mixing change both gaps and can shift this balance. The polarized gap is therefore only an upper limit to the activation gap of the ideal layer.
